# Internal oxidation beneath a growing scale: the quadratic for zone thickness

## What goes wrong when recession is ignored

An internally oxidised zone can be used to measure how fast oxygen permeates an alloy. If the surface stays in place, the square of the zone thickness grows at a rate proportional to the oxygen permeability. If an external scale also consumes the alloy, the zone is being removed from behind while it grows in front, and the same reading of its thickness gives too small a permeability. In the nickel–chromium example below, the error is 43 % of the true value. The opposite use fails too: a known permeability, combined with the law for a fixed surface, predicts a zone of 52 µm where the model with recession gives 39 µm.

Adding the lost depth back to the zone does not repair this. A thinner zone offers oxygen a shorter path, so the internal front moves faster. Recession and internal oxidation must be treated together.

## The model and its conventions

An alloy A–B forms an external scale of the oxide of A. At the scale/alloy interface some oxygen dissolves in the alloy, diffuses inward and precipitates the more reactive solute B as BO$_\nu$. Depth $x$ is measured into the alloy from its original surface, in a frame fixed to the alloy lattice. At time $t$ the interface has receded to $X_m$ and the internal front lies at $X_i$. The zone thickness is

$$\xi=X_i-X_m. \qquad (1)$$

Parabolic growth of both defines two constants,

$$X_m^2=2k_ct,\qquad \xi^2=2k_it. \qquad (2)$$

Here $k_c$ describes the net recession of the alloy, not the thickness of the scale. The factor 2 is part of the definition.

Let $N_s$ be the dissolved oxygen content at the interface and $N_B$ the initial solute content, both per alloy atom. The oxygen diffusivity is $D_O$. Two combinations recur:

$$r=\frac{N_s}{\nu N_B},\qquad K=D_Or=\frac{D_ON_s}{\nu N_B}. \qquad (3)$$

The first compares dissolved oxygen with the oxygen needed to precipitate the solute. The second has the dimension of a diffusivity. The relations hold in any consistent units.

The interface is planar and at local equilibrium, so $N_s$ is constant. The precipitate is so stable, and its formation so fast, that dissolved oxygen vanishes at a sharp front. The solute does not move before it is oxidised. $D_O$ is constant, volume changes are neglected, and the alloy is thick compared with $X_i$. The result to be derived, for small $r$, is

$$k_i+\sqrt{k_ck_i}-K=0. \qquad (4)$$

It is quadratic in the thickness coefficient $\sqrt{k_i}$.

## First derivation: a balance of velocities

When the front advances by $dX_i$, the solute it meets binds $\nu N_B\,dX_i$ of oxygen, per unit area and divided by the number of alloy atoms per volume. Diffusion must deliver this amount:

$$\nu N_B\frac{dX_i}{dt}=-D_O\left.\frac{\partial N_O}{\partial x}\right|_{X_i}. \qquad (5)$$

The minus sign makes the supply positive, since the oxygen content $N_O$ falls with depth.

If $r$ is small, the zone holds little dissolved oxygen compared with what its precipitates have bound. Storage then takes little of the flux, which is nearly uniform across the zone. This derivation takes it as uniform, so the profile is a straight line from $N_s$ at $X_m$ to zero at $X_i$, with slope $-N_s/\xi$. Equation (5) becomes

$$\frac{dX_i}{dt}=\frac{D_ON_s}{\nu N_B\,\xi}=\frac K\xi. \qquad (6)$$

Differentiating (1) gives $d\xi/dt=dX_i/dt-dX_m/dt$. From (2), $X_m=\sqrt{2k_c}\,t^{1/2}$, so $dX_m/dt=\sqrt{2k_c}/(2\sqrt t)=\sqrt{k_c/(2t)}$. Therefore

$$\frac{d\xi}{dt}=\frac K\xi-\sqrt{\frac{k_c}{2t}}. \qquad (7)$$

The first term is growth at the front, the second is loss at the interface. Inserting $\xi=\sqrt{2k_it}$ gives

$$\sqrt{\frac{k_i}{2t}}=\frac{K}{\sqrt{2k_it}}-\sqrt{\frac{k_c}{2t}}.$$

Multiplication by $\sqrt{2t}\,\sqrt{k_i}$ removes the time and yields $k_i=K-\sqrt{k_ck_i}$, which is (4). With $q=\sqrt{k_i}$ it reads $q^2+\sqrt{k_c}\,q-K=0$. The product of the two roots is $-K<0$, so one root is positive and the other negative. A thickness requires the positive one:

$$\sqrt{k_i}=\frac{-\sqrt{k_c}+\sqrt{k_c+4K}}2. \qquad (8)$$

### Does the zone reach this law?

Suppose that at some starting time the zone has a different thickness, while the recession follows (2). Write $\xi=y\sqrt{2t}$. Then $d\xi/dt=\sqrt{2t}\,dy/dt+y/\sqrt{2t}$, and multiplying (7) by $\sqrt{2t}$ gives

$$2t\frac{dy}{dt}=2\frac{dy}{d\ln t}=\frac Ky-y-\sqrt{k_c}. \qquad (9)$$

The right side falls steadily with $y$ and vanishes at $y=q$. It is positive below $q$ and negative above, so any positive start moves toward $q$. For a small deviation $\varepsilon=y-q$, linearising gives $2\,d\varepsilon/d\ln t=-(K/q^2+1)\varepsilon$. Equation (4) divided by $q^2$ gives $K/q^2=1+\sqrt{k_c}/q$, hence

$$\varepsilon\propto t^{-p},\qquad p=1+\frac{\sqrt{k_c}}{2\sqrt{k_i}}. \qquad (10)$$

For $K=k_c=1$ the predicted power is 1.809. Integrating (7) from 0.7 and 1.3 times the parabolic thickness gave 1.809 in both cases.

## Second derivation: the diffusion equation

The straight profile can be dispensed with. Between $X_m$ and $X_i$ the dissolved oxygen obeys

$$\frac{\partial N_O}{\partial t}=D_O\frac{\partial^2N_O}{\partial x^2}. \qquad (11)$$

Both boundaries are now taken to move as $\sqrt t$ from the start:

$$X_m=2u\sqrt{D_Ot},\quad X_i=2\gamma\sqrt{D_Ot},\quad \delta=\gamma-u. \qquad (12)$$

Seek a profile $N_O=g(\eta)$ with $\eta=x/(2\sqrt{D_Ot})$. Since $\partial\eta/\partial t=-\eta/(2t)$ and $(\partial\eta/\partial x)^2=1/(4D_Ot)$, equation (11) becomes

$$-\frac{\eta}{2t}g'=\frac{1}{4t}g''\quad\Rightarrow\quad g''=-2\eta g'.$$

Thus $g'\propto e^{-\eta^2}$, and $g$ is a constant plus a multiple of the error function. The conditions $g(u)=N_s$ and $g(\gamma)=0$ fix

$$N_O=N_s\frac{\operatorname{erf}\gamma-\operatorname{erf}\eta}{\operatorname{erf}\gamma-\operatorname{erf}u}. \qquad (13)$$

The derivative of $\operatorname{erf}\eta$ is $(2/\sqrt\pi)e^{-\eta^2}$, and $\partial\eta/\partial x=1/(2\sqrt{D_Ot})$. The front speed is $dX_i/dt=\gamma\sqrt{D_O/t}$. Equation (5) therefore reads

$$\nu N_B\gamma\sqrt{\frac{D_O}{t}}=N_s\sqrt{\frac{D_O}{\pi t}}\;\frac{e^{-\gamma^2}}{\operatorname{erf}\gamma-\operatorname{erf}u}.$$

Cancelling $\sqrt{D_O/t}$ and solving for $r$,

$$r=\sqrt\pi\,\gamma e^{\gamma^2}(\operatorname{erf}\gamma-\operatorname{erf}u)
=2\gamma\int_u^\gamma e^{\gamma^2-s^2}ds. \qquad (14)$$

The first form rises from zero at $\gamma=u$ without limit, because each of its factors increases with $\gamma$. There is one solution for each $r>0$ and $u\ge0$.

### From the full solution to the quadratic

In the integral, $0\le\gamma^2-s^2\le\gamma^2-u^2$. The integrand lies between 1 and $e^{\gamma^2-u^2}$, and the interval has length $\delta$. Hence

$$2\gamma\delta\le r\le2\gamma\delta\,e^{\gamma^2-u^2}.$$

The exponent is bounded by the left inequality itself: $\gamma^2-u^2=\delta(\gamma+u)\le2\gamma\delta\le r$. With $\gamma=\delta+u$ this gives

$$r e^{-r}\le2\delta(\delta+u)\le r. \qquad (15)$$

Comparing (12) with (2) gives $u^2=k_c/(2D_O)$ and $\delta^2=k_i/(2D_O)$. Thus $2\delta^2=k_i/D_O$ and $2\delta u=\sqrt{k_ck_i}/D_O$. Multiplying (15) by $D_O$,

$$Ke^{-r}\le k_i+\sqrt{k_ck_i}\le K. \qquad (16)$$

As $r\to0$ the two bounds meet and (4) follows. No separate requirement that recession be slow has appeared.

The bounds also limit the error in thickness. Differentiating $q^2+\sqrt{k_c}\,q=K$ gives $(2q+\sqrt{k_c})\,dq=dK$, so

$$\frac{d\ln q}{d\ln K}=\frac{q+\sqrt{k_c}}{2q+\sqrt{k_c}}\le1.$$

Replacing $K$ by $Ke^{-r}$ lowers $q$ by at most the factor $e^{-r}$. The quadratic therefore overestimates the zone by at most $1-e^{-r}\le r$, as a fraction of its own value.

A simulation in which oxygen diffuses on a fixed lattice, fills traps before it can dissolve, and enters through a receding surface tests this independently. For $r=0.20$ and $u=0.20$ it gave $\delta=0.2203$, as did (14). The quadratic gives 0.2317, which is 5 % too high. Ignoring recession gives 0.3162.

## What the quadratic says

Multiplying (4) by $2t$ and using (1) and (2) gives a form suited to measurements:

$$\xi(\xi+X_m)=\xi X_i=2Kt. \qquad (17)$$

The product of zone thickness and total depth takes the place of the squared thickness found without recession. If $\xi_0=\sqrt{2Kt}$ is the zone at a fixed surface, then $\xi_0$ is the geometric mean of $\xi$ and $X_i$. At fixed $K$ and $t$, recession makes the zone thinner and the total depth larger.

The thickness lost follows from $\xi_0^2-\xi^2=\xi X_m$. Factoring the left side,

$$\frac{\xi_0-\xi}{X_m}=\frac{\xi}{\xi_0+\xi}. \qquad (18)$$

**Slow recession.** For $k_c\ll K$, $\xi$ approaches $\xi_0$ and the ratio tends to one half. The zone loses half of the recessed depth. The faster front, fed through a shorter path, makes up the other half. For $r=0.001$, raising $u$ from 0 to $10^{-4}$ in the full solution (14) changes $\delta$ by $-0.4995$ times that step.

**Fast recession.** Multiplying numerator and denominator of (8) by $\sqrt{k_c+4K}+\sqrt{k_c}$ gives

$$\sqrt{k_i}=\frac{2K}{\sqrt{k_c}+\sqrt{k_c+4K}}\;\longrightarrow\;\frac K{\sqrt{k_c}}\qquad(k_c\gg K). \qquad (19)$$

The zone is now thin compared with the recession. Its thickness is set by equal speeds of front and interface to leading order: $K/\xi=dX_m/dt$. The zone still thickens as $\sqrt t$, because the recession slows down.

## When the solute can move

Let the solute have diffusivity $D_B$. Ahead of the front its content obeys a diffusion equation like (11), is zero at $X_i$ and tends to $N_B$ far inside. The same similarity argument gives

$$N_B\left[1-\frac{\operatorname{erfc}(x/2\sqrt{D_Bt})}{\operatorname{erfc}z}\right],\qquad z=\frac{X_i}{2\sqrt{D_Bt}}.$$

Its gradient at the front delivers solute at the rate $N_B\sqrt{D_B/(\pi t)}\;e^{-z^2}/\operatorname{erfc}z$. The front moves at $X_i/(2t)=z\sqrt{D_B/t}$. Their ratio is the solute precipitated per alloy atom, $FN_B$, with

$$F=\frac{1}{\sqrt\pi\,z\,e^{z^2}\operatorname{erfc}z}. \qquad (20)$$

To find when $F$ is close to 1, substitute $s=z+w/(2z)$ in $\operatorname{erfc}z=(2/\sqrt\pi)\int_z^\infty e^{-s^2}ds$:

$$\sqrt\pi\,z\,e^{z^2}\operatorname{erfc}z=\int_0^\infty e^{-w-w^2/(4z^2)}dw\simeq1-\frac1{2z^2}.$$

The last step expands the exponential for large $z$ and uses $\int_0^\infty w^2e^{-w}dw=2$. Thus $F\simeq1+1/(2z^2)$, and the immobile limit requires $z^2\gg1$, or $X_i^2\gg4D_Bt$. Otherwise solute drawn to the front raises the oxygen demand from $\nu N_B$ to $\nu N_BF$ and slows the front.

## Example: dilute nickel–chromium

Take nickel with 2 at.% chromium under a nickel oxide scale at 1273 K for 25 h. The precipitate is taken to be Cr$_2$O$_3$ throughout the zone, so $\nu=1.5$. Rough typical values are $D_O=9\times10^{-9}$ cm²/s, $N_s=5\times10^{-4}$ and $k_c=5\times10^{-11}$ cm²/s. Then

$$K=\frac{(9\times10^{-9})(5\times10^{-4})}{1.5\times0.020}=1.5\times10^{-10}\ \text{cm}^2/\text{s}.$$

With $\sqrt{k_c}=7.07\times10^{-6}$ and $\sqrt{k_c+4K}=2.550\times10^{-5}$ cm/s$^{1/2}$, equation (8) gives $\sqrt{k_i}=9.21\times10^{-6}$ cm/s$^{1/2}$, or $k_i=8.5\times10^{-11}$ cm²/s. Since $t=9\times10^4$ s, $\sqrt{2t}=424$ s$^{1/2}$ and

$$\xi=39\ \text{µm},\quad X_m=30\ \text{µm},\quad X_i=69\ \text{µm}.$$

With $K$ and $t$ held fixed but no recession, the zone would be 52 µm thick. Recession shortens it by 25 %. The loss is 0.43 of the recessed depth, in agreement with (18): $39/(52+39)=0.43$. Identifying $k_i$ with $K$ would give a permeability $D_ON_s$ too low by $1-8.5/15=43$ %.

The neglected effects differ greatly in size. Here $r=0.017$, and oxygen stored in solution thins the zone by 0.4 %. With a rough $D_B=10^{-11}$ cm²/s, $z=3.6$ and $F=1.04$; storage and solute motion together thin it by 2.7 %. The oxide occupies, per chromium atom, about 2.2 times the volume of a nickel atom, so it fills about 4 % of the zone. If it forms isolated, impermeable spheres, Maxwell's estimate lowers $D_O$ by 6 % and the thickness by 4 %. The oxide's extra volume is 2.4 % of the zone volume; how the alloy accommodates it is not modelled. For rough oxygen pressures of $10^{-10}$ atm at the scale and $10^{-19}$ atm at the front, dissolved oxygen varies as the square root of pressure, and its residue at the front is negligible. In the outer part of the zone, the precipitates can also react further to NiCr$_2$O$_4$, for which $\nu=2$. If this happened throughout the zone, $K$ would fall by a quarter and the zone would be 17 % thinner; conversion of only the outer part has a smaller effect, but not a negligible one. If forming the spinel from NiO and Cr$_2$O$_3$ releases roughly 10 kJ/mol, it is stable wherever dissolved oxygen exceeds about $0.4N_s$. With straight profiles and prompt conversion, that is about the outer half of the zone, which is then about 8 % thinner.

In a real alloy of this kind, the assumption of one uniform $D_O$ could matter more than these effects. Interfaces between precipitates and metal can provide faster paths. If they doubled the effective $D_O$, the zone would be 54 % thicker at the same $k_c$; the doubling is an illustration, not a measured value. Temperature matters as well: with rough activation energies of 2.3 eV for $D_ON_s$ and 2.0 eV for $k_c$, a temperature 10 K higher thickens the zone by about 9 %. The calculated 39 µm is therefore an estimate for this regime, not a prediction for a particular specimen.

The recession should be measured as net loss of alloy. Oxygen entering the alloy leaves nickel behind, which can feed the outward metal flux. The oxygen taken in amounts to about 0.07 atom per recessed alloy atom. Lowering the recession by that fraction would thicken the zone by 2 %.

## What each derivation assumes

Both derivations require constant $N_s$, a sharp front and an immobile solute. Both fail if the precipitates join into a continuous barrier, if the front reaches the middle of a specimen oxidised from both sides, or if the scale no longer holds the interface at a fixed oxygen content.

The velocity balance assumes a straight oxygen profile. In return, it allows an arbitrary starting thickness. Replacing the last term of (7) by another recession rate also extends it to scaling that is not parabolic, as long as the profile stays nearly straight.

The diffusion equation needs no assumption about the profile, but its similarity solution requires both boundaries to follow $\sqrt t$ from the start. It supplies what the first derivation lacks: a bound on the error. For parabolic growth, small $r$ suffices for the quadratic, whether recession is slow or fast.

## Computed values

```
Scaled zone thickness delta (dimensionless)
 r=0.05 u=0.10: simulation 0.1143, similarity 0.1143
   quadratic 0.1158, quadratic at u=0 0.1581
 r=0.20 u=0.20: simulation 0.2203, similarity 0.2203
   quadratic 0.2317, quadratic at u=0 0.3162
Lowest 2*delta*(delta+u)/r, r up to 0.5: 0.8132
Slow recession, d(delta)/du: -0.4995
Fast recession, delta/(r/2u): 0.9990
Start at 0.7 of the parabola: decay power 1.809
Start at 1.3 of the parabola: decay power 1.809
Predicted decay power: 1.809
Temperature 1273 K, time 25 h
D_O 9.0e-09 cm2/s, D_B 1.0e-11 cm2/s
N_s 5.0e-04, N_B 0.020, nu 1.5 (per atom)
k_c 5.00e-11 cm2/s, K 1.50e-10 cm2/s
sqrt(k_i) 9.212e-06 cm/s^0.5, k_i 8.486e-11 cm2/s
Zone thickness 39.08 um
Zone thickness without recession 51.96 um
Recession 30.00 um, total depth 69.08 um
Zone shortened by 24.8 %
Thickness lost / recession 0.429
r 0.0167, u 0.0527, phi 900
Stored oxygen: zone 38.92 um, change -0.43 %
Stored oxygen and mobile solute: zone 38.04 um, change -2.66 %
z 3.59, solute enrichment F 1.0363
Oxide volume fraction 0.0430, with enrichment about 0.0445
Obstruction by spheres: D_O factor 0.9369, change -4.09 %
Interface paths doubling D_O: change 53.5 %
Swelling of the zone 2.4 %
Rough activation energies: D_O*N_s 2.3 eV, k_c 2.0 eV
10 K hotter: change 8.8 %
Oxygen pressure: scale 1e-10 atm, front 1e-19 atm
Residual oxygen at front / N_s 3.2e-05, change -0.0020 %
Oxygen passed into alloy per recessed atom 0.069
Recession lower by that fraction: change 1.94 %
```
